# Gel point of trifunctional silsesquioxanes with randomly paired siloxane half-links: test program

```python
"""
Gel point of a trifunctional silsesquioxane with randomly paired half-links.

T[n] is the fraction of silicon atoms with n siloxane bridges, n = 0..3.
Result under test: a gel exists when T1 < 3*T3, and not when T1 > 3*T3.
Sol side: weight-average size S = 1 + c^2/(T1 - 3*T3), c = sum n*T[n].
Gel side: gel fraction g = 1 - sum T[n]*u^n, u = T1/(3*T3).
The formulas are compared with explicit random networks whose clusters
are found by a connected-component search.
"""
import numpy as np
from scipy.optimize import linprog
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.stats import binom
from pyscf.data.elements import MASSES

rng = np.random.default_rng(12345)
n_vals = np.arange(4)
N_SI = 200000

# Mass of the unit CH3-Si-O(n/2)-(OH)(3-n) in g/mol
m_H, m_C, m_O, m_Si = MASSES[1], MASSES[6], MASSES[8], MASSES[14]
unit_mass = (m_Si + m_C + 3 * m_H + n_vals * m_O / 2
             + (3 - n_vals) * (m_O + m_H))


def half_links(T):
    return float(np.dot(n_vals, T))


def size_formula(T):
    return 1 + half_links(T)**2 / (T[1] - 3 * T[3])


def mass_formula(T):
    linked_mass = np.sum(n_vals * T * unit_mass)
    total = np.sum(T * unit_mass**2) + linked_mass**2 / (T[1] - 3 * T[3])
    return total / np.sum(T * unit_mass)


def gel_formula(T):
    u = T[1] / (3 * T[3])
    return 1 - np.sum(T * u**n_vals)


def make_connectivities(T, n_si):
    counts = np.rint(np.asarray(T) * n_si).astype(int)
    return np.repeat(n_vals, counts)


def pair_at_random(stubs):
    """Pair a list of half-links; a single odd one is left over."""
    shuffled = rng.permutation(stubs)
    half = len(shuffled) // 2
    return shuffled[:half], shuffled[half:2 * half]


def find_clusters(n_si, a, b):
    graph = coo_matrix((np.ones(len(a)), (a, b)), shape=(n_si, n_si))
    return connected_components(graph, directed=False)[1]


def simulate(T, runs, like_share=0.0):
    """Mean of largest cluster share, weight-average size and molar mass."""
    results = []
    for _ in range(runs):
        conn = make_connectivities(T, N_SI)
        stubs = np.repeat(np.arange(len(conn)), conn)
        if like_share > 0:
            own_class = rng.random(len(stubs)) < like_share
            pairs = [pair_at_random(stubs[own_class & (conn[stubs] == n)])
                     for n in (1, 2, 3)]
            pairs.append(pair_at_random(stubs[~own_class]))
            a = np.concatenate([p[0] for p in pairs])
            b = np.concatenate([p[1] for p in pairs])
        else:
            a, b = pair_at_random(stubs)
        labels = find_clusters(len(conn), a, b)
        size = np.bincount(labels).astype(float)
        mass = np.bincount(labels, weights=unit_mass[conn])
        results.append([size.max() / len(conn),
                        np.sum(size**2) / len(conn),
                        np.sum(mass**2) / np.sum(mass)])
    return np.mean(results, axis=0)


def largest_with_rings(T, ring_share, runs):
    """Share ring_share of all silicons is first closed into 4-rings."""
    largest = []
    for _ in range(runs):
        conn = make_connectivities(T, N_SI)
        candidates = rng.permutation(np.flatnonzero(conn >= 2))
        n_rings = int(ring_share * len(conn) / 4)
        rings = candidates[:4 * n_rings].reshape(n_rings, 4)
        free = conn.copy()
        free[rings.ravel()] -= 2
        a, b = pair_at_random(np.repeat(np.arange(len(conn)), free))
        a = np.concatenate([a, rings.ravel()])
        b = np.concatenate([b, np.roll(rings, -1, axis=1).ravel()])
        labels = find_clusters(len(conn), a, b)
        largest.append(np.bincount(labels).max() / len(conn))
    return np.mean(largest)


young = np.array([0.05, 0.40, 0.47, 0.08])
aged = np.array([0.01, 0.22, 0.57, 0.20])
assert abs(young.sum() - 1) < 1e-12 and abs(aged.sum() - 1) < 1e-12

# --- Size, molar mass and gel fraction against explicit networks
sim_young = simulate(young, 12)
sim_aged = simulate(aged, 8)
assert abs(sim_young[1] / size_formula(young) - 1) < 0.05
assert abs(sim_young[2] / mass_formula(young) - 1) < 0.05
assert sim_young[0] < 0.02
assert abs(sim_aged[0] - gel_formula(aged)) < 0.005

# --- Both sides of the line, the remainder being all T0 or all T2
side_results = []
for filler in (0, 2):
    for ratio in (0.7, 1.3):
        T = np.zeros(4)
        T[3] = 0.10
        T[1] = ratio * 3 * T[3]
        T[filler] = 1 - T[1] - T[3]
        largest = simulate(T, 6)[0]
        if ratio < 1:
            predicted = gel_formula(T)
            assert abs(largest - predicted) < 0.03
        else:
            predicted = 0.0
            assert largest < 0.02
        side_results.append((filler, ratio, largest, predicted))

# --- Self-links and double links stay few in the whole sample
kappa_aged = np.sum(n_vals * (n_vals - 1) * aged) / half_links(aged)
defects_formula = kappa_aged / 2 + kappa_aged**2 / 4
defect_means = []
for n_small in (3000, 12000):
    found = []
    for _ in range(300):
        conn = make_connectivities(aged, n_small)
        a, b = pair_at_random(np.repeat(np.arange(len(conn)), conn))
        proper = a != b
        keys = (np.minimum(a, b) * len(conn) + np.maximum(a, b))[proper]
        found.append(np.sum(~proper) + len(keys) - len(np.unique(keys)))
    defect_means.append(np.mean(found))
    assert abs(defect_means[-1] - defects_formula) < 0.3

# --- Equal independent reactivity, and conversions possible on the line
for p in (0.2, 0.5, 0.7):
    T = binom.pmf(n_vals, 3, p)
    assert abs((T[1] - 3 * T[3]) - 3 * p * (1 - 2 * p)) < 1e-12
line_limits = []
for sign in (1, -1):
    opt = linprog(sign * n_vals / 3, A_eq=[[1, 1, 1, 1], [0, 1, 0, -3],
                                           [1, 0, 0, 0]],
                  b_eq=[1, 0, 0], bounds=[(0, 1)] * 4)
    assert opt.success
    line_limits.append(sign * opt.fun)
assert abs(line_limits[0] - 1 / 2) < 1e-8
assert abs(line_limits[1] - 2 / 3) < 1e-8

# --- Closed cages: caged T3 silicons offer no link to the network
cage_limit = 1 - aged[1] / (3 * aged[3])
cage_largest = []
for factor in (0.8, 1.2):
    caged = factor * cage_limit * aged[3]
    cage_largest.append(simulate(aged + caged * np.array([1, 0, 0, -1]), 3)[0])
assert cage_largest[0] > 0.1 and cage_largest[1] < 0.03

# --- Four-silicon rings
t3_share = aged[3] / (aged[2] + aged[3])
ring_limit = (3 * aged[3] - aged[1]) / (t3_share * (4 - 3 * t3_share))
assert 1.25 * ring_limit < aged[2] + aged[3]
ring_largest = [largest_with_rings(aged, f * ring_limit, 3)
                for f in (0.8, 1.25)]
assert ring_largest[0] > 0.1 and ring_largest[1] < 0.03

# --- Like-to-like pairing: threshold T1 = 3*T3/(1 - 2r)
like_limit = (1 - 3 * young[3] / young[1]) / 2
q = n_vals[1:] * young[1:] / half_links(young)
branching = (((1 - like_limit) * np.tile(q, (3, 1)) + like_limit * np.eye(3))
             * (n_vals[1:] - 1))
eigenvalue = np.max(np.linalg.eigvals(branching).real)
assert abs(eigenvalue - 1) < 1e-10
like_largest = [simulate(young, 3, like_share=f * like_limit)[0]
                for f in (0.5, 1.75)]
assert like_largest[0] < 0.03 and like_largest[1] > 0.05

# --- Independent errors of the measured populations
pop_error = 0.02
balance_error = np.sqrt(1 + 3**2) * pop_error
noise = rng.normal(0, pop_error, size=(2, 200000))
assert abs(np.std(noise[0] - 3 * noise[1]) / balance_error - 1) < 0.02

# --- Worked example
print("Unit masses T0..T3 (g/mol):", np.round(unit_mass, 2))
for name, T in (("young", young), ("aged", aged)):
    c = half_links(T)
    kappa = np.sum(n_vals * (n_vals - 1) * T) / c
    p = c / 3
    random_T = binom.pmf(n_vals, 3, p)
    print(f"{name} sol, T0..T3 (%):", np.round(100 * T, 1))
    print(f"  half-links per Si c: {c:.3f}")
    print(f"  conversion c/3: {p:.4f}")
    print(f"  onward links per half-link kappa: {kappa:.4f}")
    print(f"  T1 - 3 T3: {T[1] - 3 * T[3]:.3f}")
    print(f"  T1 - 3 T3 if binomial at same conversion: "
          f"{random_T[1] - 3 * random_T[3]:.4f}")
print(f"young: S, formula (Si atoms): {size_formula(young):.2f}")
print(f"young: S, networks (Si atoms): {sim_young[1]:.2f}")
print(f"young: M_w, formula (g/mol): {mass_formula(young):.0f}")
print(f"young: M_w, networks (g/mol): {sim_young[2]:.0f}")
print(f"aged: finite-branch probability u: {aged[1] / (3 * aged[3]):.4f}")
print(f"aged: gel fraction of Si, formula: {gel_formula(aged):.4f}")
print(f"aged: gel fraction of Si, networks: {sim_aged[0]:.4f}")
print(f"Silicons per test network: {N_SI}")
for filler, ratio, largest, predicted in side_results:
    print(f"T3=10%, rest T{filler}, T1/(3 T3)={ratio}: largest cluster "
          f"share {largest:.4f}, gel formula {predicted:.4f}")
print(f"Self + double links per sample, formula: {defects_formula:.3f}")
print(f"  counted, 3000 Si: {defect_means[0]:.3f}; "
      f"12000 Si: {defect_means[1]:.3f}")
print(f"Conversion on gel line without T0: {line_limits[0]:.4f} "
      f"to {line_limits[1]:.4f}")
print("Neglected effects")
print(f"aged: share of T3 in closed cages that removes gel: {cage_limit:.4f}")
print(f"  largest cluster share at 0.8 and 1.2 of it: "
      f"{cage_largest[0]:.4f}, {cage_largest[1]:.4f}")
print(f"aged: T3/(T2+T3): {t3_share:.4f}")
print(f"aged: share of Si in 4-rings with randomly drawn members that removes gel: {ring_limit:.4f}")
print(f"  largest cluster share at 0.8 and 1.25 of it: "
      f"{ring_largest[0]:.4f}, {ring_largest[1]:.4f}")
print(f"young: like-to-like share r that brings gel: {like_limit:.4f}")
print(f"  largest cluster share at 0.5 and 1.75 of it: "
      f"{like_largest[0]:.4f}, {like_largest[1]:.4f}")
print(f"Error of each population (% of Si): {100 * pop_error:.1f}")
print(f"  resulting error of T1 - 3 T3 (% of Si): {100 * balance_error:.1f}")
print("all tests passed")
```

Output:

```
Unit masses T0..T3 (g/mol): [94.14 85.13 76.13 67.12]
young sol, T0..T3 (%): [ 5. 40. 47.  8.]
  half-links per Si c: 1.580
  conversion c/3: 0.5267
  onward links per half-link kappa: 0.8987
  T1 - 3 T3: 0.160
  T1 - 3 T3 if binomial at same conversion: -0.0843
aged sol, T0..T3 (%): [ 1. 22. 57. 20.]
  half-links per Si c: 1.960
  conversion c/3: 0.6533
  onward links per half-link kappa: 1.1939
  T1 - 3 T3: -0.380
  T1 - 3 T3 if binomial at same conversion: -0.6011
young: S, formula (Si atoms): 16.60
young: S, networks (Si atoms): 16.41
young: M_w, formula (g/mol): 1239
young: M_w, networks (g/mol): 1225
aged: finite-branch probability u: 0.3667
aged: gel fraction of Si, formula: 0.8228
aged: gel fraction of Si, networks: 0.8214
Silicons per test network: 200000
T3=10%, rest T0, T1/(3 T3)=0.7: largest cluster share 0.1304, gel formula 0.1287
T3=10%, rest T0, T1/(3 T3)=1.3: largest cluster share 0.0013, gel formula 0.0000
T3=10%, rest T2, T1/(3 T3)=0.7: largest cluster share 0.4828, gel formula 0.4806
T3=10%, rest T2, T1/(3 T3)=1.3: largest cluster share 0.0029, gel formula 0.0000
Self + double links per sample, formula: 0.953
  counted, 3000 Si: 0.877; 12000 Si: 0.940
Conversion on gel line without T0: 0.5000 to 0.6667
Neglected effects
aged: share of T3 in closed cages that removes gel: 0.6333
  largest cluster share at 0.8 and 1.2 of it: 0.3781, 0.0019
aged: T3/(T2+T3): 0.2597
aged: share of Si in 4-rings with randomly drawn members that removes gel: 0.4542
  largest cluster share at 0.8 and 1.25 of it: 0.2955, 0.0018
young: like-to-like share r that brings gel: 0.2000
  largest cluster share at 0.5 and 1.75 of it: 0.0038, 0.2791
Error of each population (% of Si): 2.0
  resulting error of T1 - 3 T3 (% of Si): 6.3
all tests passed
```
